# Thermal compliance topology optimisation: every density derivative from one temperature solution: a program that tests the result

```python
# RESULT UNDER TEST
# Steady heat conduction in a sheet: K(rho) T = Q, with fixed heat load Q,
# all sinks at one temperature and conductivity independent of temperature.
# Thermal compliance C = Q.T has, for every cell density rho_e,
#     dC/drho_e = - (dk_e/drho_e) * thickness * T_e . S . T_e
# so the one temperature solution T gives all derivatives.
# k_e = k_silica + (k_copper - k_silica) rho_e^p ; S = bilinear element matrix
# for unit conductivity and thickness; T_e = the four corner temperatures.
# SI units inside the program; temperatures are rises above the sink.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.ndimage import label
from scipy.special import ellipk
from scipy.constants import Stefan_Boltzmann

SIDE, THICK, FLUX = 100e-6, 1e-6, 1e5      # m, m, W/m^2
K_COPPER, K_SILICA = 400.0, 1.4            # W/(m K), rough typical values
VOLUME = 0.4                               # allowed copper area fraction
POWER = FLUX * SIDE**2
S = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
              [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6.0


def narrow_sink(x, y):
    return (x == 0) & (np.abs(y - 0.5) <= 0.1 + 1e-9)


class Sheet:
    """Square sheet of n x n bilinear cells; cell index = ix*n + iy."""

    def __init__(self, n, sink=narrow_sink):
        self.n, self.cell = n, SIDE / n
        ix, iy = np.divmod(np.arange((n + 1)**2), n + 1)
        self.x = ix / n
        held = sink(ix / n, iy / n)
        self.fixed, self.free = np.where(held)[0], np.where(~held)[0]
        cx, cy = np.divmod(np.arange(n * n), n)
        b = cx * (n + 1) + cy
        self.conn = np.stack([b, b + n + 1, b + n + 2, b + 1], axis=1)
        self.rows = np.repeat(self.conn, 4, axis=1).ravel()
        self.cols = np.tile(self.conn, (1, 4)).ravel()
        self.load = self.scatter(np.full(n * n, FLUX * self.cell**2))

    def scatter(self, cell_power):
        out = np.zeros((self.n + 1)**2, dtype=cell_power.dtype)
        np.add.at(out, self.conn, np.repeat(cell_power[:, None] / 4, 4, axis=1))
        return out

    def assemble(self, blocks):
        size = (self.n + 1)**2
        return sp.coo_matrix((blocks.ravel(), (self.rows, self.cols)),
                             shape=(size, size)).tocsr()

    def solve(self, k, load=None, held=0.0):
        load = self.load if load is None else load
        T = np.zeros(len(load), dtype=np.result_type(k, load))
        T[self.fixed] = held
        K = self.assemble(THICK * k[:, None, None] * S)
        rhs = load - K @ T
        T[self.free] = spsolve(K[self.free][:, self.free].tocsc(),
                               rhs[self.free])
        return T

    def form(self, u, v):
        """thickness * u_e.S.v_e for each cell"""
        return THICK * np.einsum('ei,ij,ej->e', u[self.conn], S, v[self.conn])

    def cell_mean(self, T):
        return T[self.conn].mean(axis=1)


def conductivity(rho, p):
    return K_SILICA + (K_COPPER - K_SILICA) * rho**p


def slope(rho, p):
    return (K_COPPER - K_SILICA) * p * rho**(p - 1)


def one_solution(sheet, rho, p):
    """Compliance, all density derivatives, temperature: one linear solve."""
    T = sheet.solve(conductivity(rho, p))
    return sheet.load @ T, -slope(rho, p) * sheet.form(T, T), T


def by_resolving(function, x, which):
    """Complex-step derivatives: a full new solution for each variable."""
    out = []
    for e in which:
        z = x.astype(complex)
        z[e] += 1e-20j
        out.append(function(z).imag / 1e-20)
    return np.array(out)


def rel(a, b):
    return np.linalg.norm(a - b) / np.linalg.norm(b)


def filter_matrix(n, radius=1.5):
    cx, cy = np.divmod(np.arange(n * n), n)
    d = np.hypot(cx[:, None] - cx, cy[:, None] - cy)
    w = np.maximum(0.0, radius - d)
    return sp.csr_matrix(w / w.sum(axis=1, keepdims=True))


def solve_kT(sheet, k, beta, sweeps=30):
    """Conductivity k*(1 + beta*T), by repeated substitution."""
    T = sheet.solve(k)
    for _ in range(sweeps):
        T = sheet.solve(k * (1 + beta * sheet.cell_mean(T)))
    return T


def optimise(sheet, p, H, steps, move):
    n = sheet.n
    x = np.full(n * n, VOLUME)
    dV = H.T @ np.full(n * n, 1.0 / n**2)
    history = []
    change = 0.0
    for _ in range(steps):
        C, g, _T = one_solution(sheet, H @ x, p)
        history.append(C)
        drive = -(H.T @ g) / dV
        drive = drive / drive.mean()
        low, high = 1e-9, 1e9
        for _b in range(60):
            mu = np.sqrt(low * high)
            new = np.clip(x * np.sqrt(drive / mu),
                          np.maximum(1e-3, x - move), np.minimum(1.0, x + move))
            if (H @ new).mean() > VOLUME:
                low = mu
            else:
                high = mu
        grid = new.reshape(n, n)
        new = 0.5 * (grid + grid[:, ::-1]).ravel()   # keep mirror symmetry
        change = np.abs(new - x).max()
        x = new
    rho = H @ x
    history.append(one_solution(sheet, rho, p)[0])
    return rho, np.array(history), change


def show(text, value, unit="", fmt=".4g"):
    print(f"{text}: {value:{fmt}} {unit}".rstrip())


rng = np.random.default_rng(4)

# --- Layered sheet, whole left edge cooled: flux is known exactly. ---
# Linear elements replace the linear flux in a layer by its mean, which
# lowers the integral of flux squared over a layer by exactly width^3/12.
layered = Sheet(20, lambda x, y: x == 0)
k_layer = rng.uniform(50, 200, 20)
T = layered.solve(np.repeat(k_layer, 20))
edges = np.linspace(0, SIDE, 21)
flux2 = ((SIDE - edges[:-1])**3 - (SIDE - edges[1:])**3) / 3
exact_C = np.sum(SIDE * FLUX**2 * flux2 / (k_layer * THICK))
exact_g = -SIDE * FLUX**2 * (flux2 - layered.cell**3 / 12) / (k_layer**2 * THICK)
fem_g = -layered.form(T, T).reshape(20, 20).sum(axis=1)
assert np.allclose(fem_g, exact_g, rtol=1e-7, atol=0)
layer_error = abs(layered.load @ T / exact_C - 1)
assert layer_error < 1 / 20**2             # second order in cell width

# --- All derivatives from one solution against one re-solve per variable ---
small = Sheet(10)
rho = rng.uniform(0.2, 1.0, 100)
every = np.arange(100)
C, g, T = one_solution(small, rho, 3)
g_resolve = by_resolving(
    lambda r: small.load @ small.solve(conductivity(r, 3)), rho, every)
err_main = rel(g, g_resolve)
assert err_main < 1e-9 and np.all(g <= 0)

# a common nonzero sink temperature leaves the derivatives unchanged
g_shift = by_resolving(
    lambda r: small.load @ small.solve(conductivity(r, 3), held=300.0),
    rho, every)
assert rel(g, g_shift) < 1e-7              # rounding of the 300 K offset

# density filter: chain rule
H_small = filter_matrix(10)
g_x = H_small.T @ one_solution(small, H_small @ rho, 3)[1]
g_x_resolve = by_resolving(
    lambda x: small.load @ small.solve(conductivity(H_small @ x, 3)), rho, every)
assert rel(g_x, g_x_resolve) < 1e-9

# --- Where the plain formula fails, and what replaces it ---
# (a) second sink, on the right edge, 20 K hotter
two = Sheet(10, lambda x, y: narrow_sink(x, y) | (x == 1))
held = np.where(two.x[two.fixed] == 1, 20.0, 0.0)
k = conductivity(rho, 3)
T2, lam = two.solve(k, held=held), two.solve(k)
truth = by_resolving(
    lambda r: two.load @ two.solve(conductivity(r, 3), held=held), rho, every)
assert rel(-slope(rho, 3) * two.form(lam, T2), truth) < 1e-8
fail_sinks = rel(-slope(rho, 3) * two.form(T2, T2), truth)
assert fail_sinks > 0.01

# (b) conductivity k*(1 + beta*T)
beta = 0.01
some = np.arange(0, 100, 7)
Tn = solve_kT(small, k, beta)
rise = 1 + beta * small.cell_mean(Tn)
blocks = THICK * ((k * rise)[:, None, None] * S
                  + (k * beta)[:, None, None]
                  * (Tn[small.conn] @ S)[:, :, None] * np.full((1, 1, 4), 0.25))
J = small.assemble(blocks)[small.free][:, small.free]
lam = np.zeros_like(Tn)
lam[small.free] = spsolve(J.T.tocsc(), small.load[small.free])
truth = by_resolving(
    lambda r: small.load @ solve_kT(small, conductivity(r, 3), beta), rho, some)
assert rel((-slope(rho, 3) * rise * small.form(lam, Tn))[some], truth) < 1e-7
fail_kT = rel((-slope(rho, 3) * rise * small.form(Tn, Tn))[some], truth)
assert fail_kT > 0.01

# (c) heat released in proportion to density: extra term, still one solution
unit_power = FLUX * small.cell**2


def compliance_own_heat(r):
    Q = small.scatter(unit_power * r)
    return Q @ small.solve(conductivity(r, 3), load=Q)


Th = small.solve(k, load=small.scatter(unit_power * rho))
plain = -slope(rho, 3) * small.form(Th, Th)
truth = by_resolving(compliance_own_heat, rho, every)
assert rel(plain + 2 * unit_power * small.cell_mean(Th), truth) < 1e-8
fail_load = rel(plain, truth)
assert fail_load > 0.01

# --- Convexity for p = 1: tangent plane lies below the compliance ---
for _ in range(20):
    r1, r2 = rng.uniform(0, 1, 100), rng.uniform(0, 1, 100)
    C1, g1, _T = one_solution(small, r1, 1)
    assert one_solution(small, r2, 1)[0] >= C1 + g1 @ (r2 - r1)

# --- Worked example: copper-silica membrane ---
n = 40
sheet = Sheet(n)
show("side", SIDE * 1e6, "um")
show("thickness", THICK * 1e6, "um")
show("absorbed flux", FLUX * 1e-4, "W/cm2")
show("total power", POWER * 1e3, "mW")
show("cells = density variables", n * n, "", "d")
show("gradient error, 100 variables", err_main, "", ".1e")
show("plain-formula error, unequal sinks", 100 * fail_sinks, "%", ".1f")
show("plain-formula error, k(T) 1%/K", 100 * fail_kT, "%", ".1f")
show("plain-formula error, load ~ density", 100 * fail_load, "%", ".1f")

start = np.full(n * n, VOLUME)
C0, g0, T0 = one_solution(sheet, start, 3)
show("start: cell conductivity", conductivity(VOLUME, 3), "W/(m K)", ".3f")
show("start: dk/drho", slope(VOLUME, 3), "W/(m K)", ".3f")
# cells at the middle of the sink, the centre and a far corner;
# the derivatives are those of this mesh
picks = [0 * n + 20, 20 * n + 20, 39 * n + 39]
check = by_resolving(
    lambda r: sheet.load @ sheet.solve(conductivity(r, 3)), start, picks)
assert np.allclose(g0[picks], check, rtol=1e-6, atol=0)
for name, e, c in zip(["sink", "centre", "far corner"], picks, check):
    print(f"d(C/P)/drho {name}: {g0[e]/POWER:.5e} K, re-solved {c/POWER:.5e} K")
print("centre cell corners:",
      " ".join(f"{v:.5f}" for v in T0[sheet.conn[picks[1]]]), "K")

H = filter_matrix(n)
rho3, history, change = optimise(sheet, 3, H, 100, 0.2)
assert history[-1] < history[0] and abs(rho3.mean() - VOLUME) < 1e-6
print("C/P after 0, 10, 30, 100 updates:",
      " ".join(f"{history[i]/POWER:.3f}" for i in (0, 10, 30, 100)), "K")
show("largest last density change", change, "", ".3f")
show("greyness, mean 4 rho(1-rho)", np.mean(4 * rho3 * (1 - rho3)), "", ".3f")

# two-material pattern with the same copper area
upper = rho3.reshape(n, n)[:, n // 2:]
chosen = np.zeros(upper.size)
chosen[np.argsort(-upper.ravel(), kind="stable")[:round(VOLUME * upper.size)]] = 1
chosen = chosen.reshape(upper.shape)
pattern = np.hstack([chosen[:, ::-1], chosen])
strip = np.zeros((n, n))
strip[:, 12:28] = 1
assert pattern.sum() == strip.sum() == round(VOLUME * n * n)


def refined_means(design):
    means, peak = [], 0.0
    for r in (1, 2, 4):
        fine = Sheet(n * r)
        Tf = fine.solve(conductivity(np.kron(design, np.ones((r, r))).ravel(), 1))
        means.append(fine.load @ Tf / POWER)
        peak = Tf.max()
    return means, peak


means, peak = refined_means(pattern)
means_strip, peak_strip = refined_means(strip)
assert means[0] < means[1] < means[2]      # nested refinement raises C
assert means_strip[0] < means_strip[1] < means_strip[2]
assert means[2] < means_strip[2]
pieces, _count = label(pattern)
touching = [q for q in np.unique(pieces[0, 16:24]) if q > 0]
joined = np.isin(pieces, touching).sum() / pattern.sum()
print("pattern C/P, cells split 1, 2, 4:",
      " ".join(f"{m:.3f}" for m in means), "K")
show("pattern peak rise, finest mesh used", peak, "K", ".2f")
show("copper joined edge-to-edge to sink", 100 * joined, "%", ".1f")
show("straight strip C/P", means_strip[2], "K", ".3f")
show("straight strip peak rise", peak_strip, "K", ".2f")

# certified lower bound from the convex problem p = 1
rho1, _h, _c = optimise(sheet, 1, sp.identity(n * n, format="csr"), 150, 1.0)
C1, g1, _T = one_solution(sheet, rho1, 1)
bound = C1 + np.sort(g1)[:round(VOLUME * n * n)].sum() - g1 @ rho1
assert 0 < bound <= C1 * (1 + 1e-6) and (C1 - bound) / C1 < 0.05
assert bound < min(means[0], means_strip[0]) * POWER and bound < history[-1]
show("convex problem C/P reached", C1 / POWER, "K", ".3f")
show("lower bound on C/P, any pattern", bound / POWER, "K", ".3f")

# --- Neglected effects, with rough typical material coefficients ---
mean_rise = means[2]
sink_width, k_frame, r_contact, path = 20e-6, 150.0, 1e-8, 40e-9
a, b = sink_width / 2, THICK / 2           # sink as an elliptic contact
spreading = POWER * ellipk(1 - (b / a)**2) / (2 * np.pi * k_frame * a)
show("neglected: frame rise, silicon half-space", spreading, "K", ".2f")
show("neglected: sink contact rise, even flow",
     POWER * r_contact / (sink_width * THICK), "K", ".2f")
k_pattern = conductivity(pattern.ravel(), 1)
beta_cell = np.where(pattern.ravel() == 1, -2e-4, 1e-3)
shift = sheet.load @ solve_kT(sheet, k_pattern, beta_cell) / POWER - means[0]
show("neglected: k(T) change of C/P", shift, "K", ".3f")
show("neglected: copper k cut by surfaces", 100 * 3 * path / (8 * THICK), "%", ".1f")
show("neglected: interface length/cell",
     100 * r_contact * K_SILICA / sheet.cell, "%", ".2f")
show("neglected: through-thickness drop", FLUX * THICK / (2 * K_SILICA), "K", ".3f")
radiated = 2 * 4 * Stefan_Boltzmann * 300.0**3 * mean_rise / FLUX
show("neglected: net radiated share, black", 100 * radiated, "%", ".3f")
show("loss share if air in 10 um gap", 100 * 0.026 / 10e-6 * mean_rise / FLUX, "%", ".1f")

print("upper half of pattern, sink at lower left (# copper):")
for iy in range(n - 1, n // 2 - 1, -1):
    print("".join("#" if pattern[ix, iy] else "." for ix in range(n)))
print("verified")
```

Printed output:

```
side: 100 um
thickness: 1 um
absorbed flux: 10 W/cm2
total power: 1 mW
cells = density variables: 1600
gradient error, 100 variables: 1.2e-14
plain-formula error, unequal sinks: 362.1 %
plain-formula error, k(T) 1%/K: 3.5 %
plain-formula error, load ~ density: 22.4 %
start: cell conductivity: 26.910 W/(m K)
start: dk/drho: 191.328 W/(m K)
d(C/P)/drho sink: -1.54457e+00 K, re-solved -1.54457e+00 K
d(C/P)/drho centre: -5.18190e-02 K, re-solved -5.18190e-02 K
d(C/P)/drho far corner: -2.37516e-05 K, re-solved -2.37516e-05 K
centre cell corners: 26.78653 27.30738 27.31241 26.79247 K
C/P after 0, 10, 30, 100 updates: 25.699 4.381 3.445 3.308 K
largest last density change: 0.022
greyness, mean 4 rho(1-rho): 0.302
pattern C/P, cells split 1, 2, 4: 3.191 3.283 3.321 K
pattern peak rise, finest mesh used: 7.06 K
copper joined edge-to-edge to sink: 97.8 %
straight strip C/P: 15.263 K
straight strip peak rise: 35.33 K
convex problem C/P reached: 2.266 K
lower bound on C/P, any pattern: 2.266 K
neglected: frame rise, silicon half-space: 0.47 K
neglected: sink contact rise, even flow: 0.50 K
neglected: k(T) change of C/P: -0.002 K
neglected: copper k cut by surfaces: 1.5 %
neglected: interface length/cell: 0.56 %
neglected: through-thickness drop: 0.036 K
neglected: net radiated share, black: 0.041 %
loss share if air in 10 um gap: 8.6 %
upper half of pattern, sink at lower left (# copper):
........................................
........................................
...#........#.........#.....#......#....
...#......###.......##......#.....####..
...#....###........##......#.....##.....
...##..###.......###.......#...###......
....#.###........##........#########....
....####........##........######....#...
....###........###......######..........
...###........####....######............
..####......###############.............
..####...##################.............
.############################.......#...
####################################....
########################...#######......
#######################......#...##.....
###################...##.....#....##....
################........#...........#...
##############..........................
###########.............................
verified
```
